\section{Variable hard sphere model matched to viscosity}

The variable hard sphere (VHS) model scatters two molecules isotropically, with a total cross-section $\sigma$ that depends on their relative speed $g$ as $\sigma\propto g^{1-2\omega}$. This page derives three results from that rule: the viscosity varies as $T^{\omega}$, one viscosity value fixes the molecular diameter, and the mean free path follows from the viscosity.

\subsection{Premises and conventions}

\begin{itemize}
\item The gas is dilute and has one species of molecular mass $m$. Collisions are binary and elastic, and internal energy is not exchanged. The velocities of collision partners are uncorrelated before impact, so the Boltzmann equation holds.
\item $k$ is the Boltzmann constant, $n$ the number density, $\rho=mn$ the mass density and $T$ the temperature.
\item After a collision the relative velocity $\mathbf g'$ has the magnitude $g$ and a uniformly distributed direction.
\item The viscosity $\mu$ is taken in the first Chapman--Enskog approximation: first order in the velocity gradient, with one trial function for the perturbed distribution.
\item The exponent satisfies $\omega<5/2$, so that all integrals below converge.
\end{itemize}

The cross-section is written with a reference diameter $d_{\rm ref}$ at a reference temperature $T_{\rm ref}$:
\begin{equation}
\sigma(g)=\frac{\pi d_{\rm ref}^2}{\Gamma(5/2-\omega)}
\left(\frac{4kT_{\rm ref}}{m g^2}\right)^{\omega-1/2}.
\label{eq:sigma}
\end{equation}
The gamma function in the denominator is part of the definition of $d_{\rm ref}$. For $\omega=1/2$ it equals 1, and the model reduces to hard spheres with $\sigma=\pi d_{\rm ref}^2$.

\subsection{Step 1: the perturbed distribution in shear flow}

Let the gas flow along $x$ with velocity $u_x=\gamma y$, at uniform $n$ and $T$. With $\mathbf C=\mathbf c-\mathbf u$ the velocity relative to the flow, the local Maxwellian is
\begin{equation}
f_0=n\left(\frac{m}{2\pi kT}\right)^{3/2}\exp\!\left(-\frac{mC^2}{2kT}\right).
\end{equation}
Viscous heating is of order $\gamma^2$, so $\partial f_0/\partial t$ vanishes to first order in $\gamma$. The streaming term is $c_y\,\partial f_0/\partial y$. Since $u_y=0$, we have $c_y=C_y$, and differentiation gives
\begin{equation}
c_y\frac{\partial f_0}{\partial y}=\frac{m\gamma}{kT}\,C_xC_y\,f_0 .
\label{eq:stream}
\end{equation}
The source has the angular form $C_xC_y$. The one-term trial function is therefore
\begin{equation}
f=f_0(1+\varphi),\qquad \varphi=-a\,C_xC_y ,
\end{equation}
with a constant $a$ to be found. This perturbation leaves density, mean velocity and temperature unchanged, because the corresponding integrals are odd in $C_x$ or in $C_y$.

Let subscript 1 mark the collision partner and a prime the values after the collision. Energy conservation gives $f_0'f_{0,1}'=f_0f_{0,1}$. To first order in $\varphi$ the Boltzmann equation becomes
\begin{equation}
\frac{m\gamma}{kT}C_xC_yf_0=\int\! d^3C_1\, f_0f_{0,1}\,g\,\sigma(g)\,
\overline{\left(\varphi'+\varphi_1'-\varphi-\varphi_1\right)},
\label{eq:lin}
\end{equation}
where the bar is the mean over the uniformly distributed directions of $\mathbf g'$.

\subsection{Step 2: projection and the collision integral}

To find $a$, multiply \eqref{eq:lin} by $C_xC_y$ and integrate over $\mathbf C$. For a Maxwellian $\langle C_x^2C_y^2\rangle=(kT/m)^2$, so the left side becomes
\begin{equation}
\frac{m\gamma}{kT}\,n\left(\frac{kT}{m}\right)^2=\frac{n\gamma kT}{m}.
\label{eq:left}
\end{equation}

For the right side, use the centre-of-mass velocity $\mathbf G=(\mathbf C+\mathbf C_1)/2$ and the relative velocity $\mathbf g=\mathbf C-\mathbf C_1$. Then
\begin{equation}
C_xC_y+C_{1x}C_{1y}=2G_xG_y+\tfrac12 g_xg_y .
\label{eq:pair}
\end{equation}
A collision leaves $\mathbf G$ unchanged, and the mean of $g_x'g_y'$ over all directions is zero. Hence the mean change of the pair sum is
\begin{equation}
\overline{\Delta(C_xC_y+C_{1x}C_{1y})}=-\tfrac12 g_xg_y .
\label{eq:change}
\end{equation}

The integrand weight is symmetric under exchange of the two partners. The factor $C_xC_y$ may therefore be replaced by half the pair sum \eqref{eq:pair}. With $\varphi=-aC_xC_y$ the right side is
\begin{equation}
-\frac{a n^2}{2}\left\langle
\left(2G_xG_y+\tfrac12 g_xg_y\right)
\left(-\tfrac12 g_xg_y\right)g\,\sigma(g)\right\rangle ,
\end{equation}
where the brackets denote the mean over equilibrium pairs. Because $C^2+C_1^2=2G^2+g^2/2$, the product of the two Maxwellians factorises into a distribution of $\mathbf G$ and one of $\mathbf g$. The two velocities are independent, and $\langle G_xG_y\rangle=0$ removes the first term. The mean of $g_x^2g_y^2$ over directions is $g^4/15$, which leaves
\begin{equation}
\frac{a n^2}{8}\left\langle g_x^2g_y^2\,g\,\sigma\right\rangle
=\frac{a n^2}{8\cdot15}\left\langle\sigma g^5\right\rangle .
\label{eq:right}
\end{equation}
Equating \eqref{eq:left} and \eqref{eq:right} gives
\begin{equation}
a=\frac{8\cdot15\,\gamma kT}{m n\langle\sigma g^5\rangle}.
\label{eq:a}
\end{equation}

\subsection{Step 3: viscosity for a general isotropic cross-section}

The shear component of the pressure tensor is
\begin{equation}
P_{xy}=m\int C_xC_y f\,d^3C=-a\,m n\left(\frac{kT}{m}\right)^2 .
\end{equation}
The viscosity is defined by $P_{xy}=-\mu\gamma$. Inserting \eqref{eq:a},
\begin{equation}
\mu=\frac{8\cdot15\,(kT)^3}{m^2\langle\sigma g^5\rangle}.
\label{eq:mugen}
\end{equation}
The density has cancelled, so $\mu$ depends on temperature but not on pressure under these premises.

\subsection{Step 4: averages with the VHS cross-section}

The relative velocity has a Maxwellian distribution proportional to $\exp(-mg^2/4kT)$. With $x=g\,(m/4kT)^{1/2}$, its moments are
\begin{equation}
\langle g^p\rangle=\left(\frac{4kT}{m}\right)^{p/2}
\frac{\int_0^\infty x^{p+2}e^{-x^2}dx}{\int_0^\infty x^2e^{-x^2}dx}
=\left(\frac{4kT}{m}\right)^{p/2}\frac{\Gamma\!\left(\frac{p+3}{2}\right)}{\Gamma(3/2)},
\qquad p>-3 .
\label{eq:moment}
\end{equation}
Multiplying \eqref{eq:sigma} by $g^q$ produces the power $p=q+1-2\omega$. Therefore
\begin{equation}
\langle\sigma g^q\rangle=\pi d_{\rm ref}^2
\left(\frac{T_{\rm ref}}{T}\right)^{\omega-1/2}
\left(\frac{4kT}{m}\right)^{q/2}
\frac{\Gamma(q/2+2-\omega)}{\Gamma(5/2-\omega)\,\Gamma(3/2)} .
\label{eq:avg}
\end{equation}
Two cases are needed: $q=5$ for the viscosity and $q=1$ for the collision frequency. For $q=5$ the recurrence $\Gamma(z+1)=z\Gamma(z)$, applied twice, gives
\begin{equation}
\frac{\Gamma(9/2-\omega)}{\Gamma(5/2-\omega)}=\frac{(5-2\omega)(7-2\omega)}{4}.
\end{equation}
With $\Gamma(3/2)=\sqrt\pi/2$ the average is
\begin{equation}
\langle\sigma g^5\rangle=16\sqrt\pi\,d_{\rm ref}^2\,(5-2\omega)(7-2\omega)
\left(\frac{kT}{m}\right)^{5/2}\left(\frac{T_{\rm ref}}{T}\right)^{\omega-1/2}.
\label{eq:g5}
\end{equation}

\subsection{Step 5: matching the viscosity}

Substituting \eqref{eq:g5} into \eqref{eq:mugen},
\begin{equation}
\mu(T)=\frac{15\sqrt{mkT/\pi}}{2(5-2\omega)(7-2\omega)\,d_{\rm ref}^2}
\left(\frac{T}{T_{\rm ref}}\right)^{\omega-1/2}.
\label{eq:mu}
\end{equation}
The square root contributes $T^{1/2}$ and the last factor $T^{\omega-1/2}$. With $\mu_{\rm ref}=\mu(T_{\rm ref})$ this means
\begin{equation}
\mu(T)=\mu_{\rm ref}\left(\frac{T}{T_{\rm ref}}\right)^{\omega}.
\label{eq:power}
\end{equation}
Setting $T=T_{\rm ref}$ in \eqref{eq:mu} and solving for the diameter gives the matching condition:
\begin{equation}
d_{\rm ref}^2=\frac{15\sqrt{mkT_{\rm ref}/\pi}}{2(5-2\omega)(7-2\omega)\,\mu_{\rm ref}} .
\label{eq:dref}
\end{equation}
The exponent $\omega$ thus sets the temperature dependence, and $d_{\rm ref}$ sets the magnitude.

\subsection{Step 6: mean free path}

The equilibrium collision frequency per molecule is $\nu=n\langle\sigma g\rangle$. For $q=1$ the factors $\Gamma(5/2-\omega)$ in \eqref{eq:avg} cancel, which gives
\begin{equation}
\nu=4\sqrt\pi\,n d_{\rm ref}^2\sqrt{\frac{kT}{m}}
\left(\frac{T_{\rm ref}}{T}\right)^{\omega-1/2}.
\label{eq:nu}
\end{equation}
At $T=T_{\rm ref}$ this equals the collision frequency of hard spheres of diameter $d_{\rm ref}$, which is the purpose of the gamma function in \eqref{eq:sigma}.

The mean free path is defined as $\lambda=\bar c/\nu$, with the Maxwellian mean speed $\bar c=\sqrt{8kT/(\pi m)}$ in the frame of the gas. Hence
\begin{equation}
\lambda=\frac{1}{\sqrt2\,\pi n d_{\rm ref}^2}
\left(\frac{T}{T_{\rm ref}}\right)^{\omega-1/2}.
\label{eq:lamd}
\end{equation}
Equation \eqref{eq:mu} expresses the combination $d_{\rm ref}^{-2}(T/T_{\rm ref})^{\omega-1/2}$ through $\mu(T)$. Inserting it, together with $n=\rho/m$, gives
\begin{equation}
\lambda=\frac{2(5-2\omega)(7-2\omega)}{15}\,\frac{\mu}{\rho}\,
\sqrt{\frac{m}{2\pi kT}} .
\label{eq:lam}
\end{equation}
Here $\mu$ and $\rho$ belong to the actual temperature $T$, not to $T_{\rm ref}$. By \eqref{eq:lamd}, $\lambda$ scales as $T^{\omega-1/2}$ at fixed density. At fixed pressure $p$ the ideal-gas law $n=p/(kT)$ adds one power of $T$, so that $\lambda\propto T^{\omega+1/2}$.

\subsection{Numerical illustration: N$_2$ in a vacuum chamber}

Consider N$_2$, with $m=28$ amu, in a wafer-processing chamber at $p=1$ Pa and $T=400$ K. The VHS parameters are assumed model values: $\omega=0.74$ and $\mu_{\rm ref}=18\ \mu$Pa\,s at $T_{\rm ref}=300$ K. The gap above the wafer is $L=50$ mm.

First, \eqref{eq:dref} gives the diameter of the model molecule:
\begin{equation}
d_{\rm ref}=0.410\ \mathrm{nm}.
\end{equation}
Next, \eqref{eq:power} carries the viscosity to the chamber temperature, and the ideal-gas law gives the density:
\begin{equation}
\mu(T)=22.3\ \mu\mathrm{Pa\,s},\qquad
\rho=\frac{mp}{kT}=8.42\ \mathrm{mg\,m^{-3}} .
\end{equation}
With these values \eqref{eq:lam} yields
\begin{equation}
\lambda=7.93\ \mathrm{mm},\qquad \frac{\lambda}{L}=0.159.
\end{equation}
The mean free path of the model gas is shorter than the gap. During the time $L/\bar c$ a molecule undergoes on average $L/\lambda=6.30$ collisions.

The exponent also affects how a given viscosity translates into a mean free path. Setting $\omega=1/2$ in \eqref{eq:lam} at the same $\mu$, $\rho$ and $T$ gives the hard-sphere value $9.80$ mm. The VHS value is smaller by the factor
\begin{equation}
\frac{(5-2\omega)(7-2\omega)}{24}=0.810.
\end{equation}